# How long chlorine atoms take to fill a surface: verification in Python

```python
"""Filling of surface sites by chlorine atoms from a held Maxwell gas.

Result under test: t95 = (4 S / (n vbar)) ln 20, about 28 ms, where
  n = atom density, S = site density, vbar = mean thermal speed,
  theta = filled fraction, tau = S / (n vbar / 4).
An atom sticks on every empty site and never on a filled one.
Also sized: recombination (probability g per impact on a filled site),
diffusion through background gas, limited atom production, ion removal,
gas heating and thermal desorption. All times in the ODEs are in units of tau.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

rng = np.random.default_rng(12345)
kB, e_charge = const.k, const.e
mTorr = const.torr * 1e-3

# Inputs of the estimate
n_atoms = 1e19
sites = 1e19
temperature = 300.0
mass_u = 35.45
mass = mass_u * const.atomic_mass
target = 0.95

# Rough typical values for the neglected effects
g = 0.02
pressure_mTorr = 5.0
cross_section_nm2 = 0.5
path_mm = 50.0
gap_mm = 100.0
ion_mA_cm2 = 1.0
ion_yield = 1.0
hot_temperature = 600.0
attempt_rate = 1e13


def mean_speed(T):
    return np.sqrt(8 * kB * T / (np.pi * mass))


def fill_time(theta, T=temperature):
    return -np.log(1 - theta) * 4 * sites / (n_atoms * mean_speed(T))


def dose_with_removal(theta, removal):
    return -np.log(1 - (1 + removal) * theta) / (1 + removal)


# Flux and mean speed: formulas against integrals over the Maxwell distribution
vbar = mean_speed(temperature)
flux = n_atoms * vbar / 4
width = np.sqrt(kB * temperature / mass)
half_integral = quad(lambda x: x * np.exp(-x * x / 2) / np.sqrt(2 * np.pi),
                     0, 12)[0]
flux_quadrature = n_atoms * width * half_integral
speed_quadrature = width * quad(
    lambda x: np.sqrt(2 / np.pi) * x**3 * np.exp(-x * x / 2), 0, 12)[0]
assert abs(flux_quadrature / flux - 1) < 1e-8
assert abs(speed_quadrature / vbar - 1) < 1e-8
tau = sites / flux
t95 = fill_time(target)
assert round(t95 * 1e3) == 28

# Random impacts on discrete sites, for the dose predicted by the formula
model_sites = 200000
impacts = int(round(t95 / tau * model_sites))
hit = np.zeros(model_sites, dtype=bool)
hit[rng.integers(0, model_sites, impacts)] = True
simulated_fill = hit.mean()
assert abs(simulated_fill - target) < 0.003

# Random impacts with recombination on filled sites
dose_g = dose_with_removal(target, g)
small_sites = 100000
number = int(round(dose_g * small_sites))
targets = rng.integers(0, small_sites, number).tolist()
removes = (rng.random(number) < g).tolist()
filled = [False] * small_sites
for site, remove in zip(targets, removes):
    if not filled[site]:
        filled[site] = True
    elif remove:
        filled[site] = False
simulated_fill_g = sum(filled) / small_sites
assert abs(simulated_fill_g - target) < 0.004
t_recombination = dose_g * tau

# Background gas: impact flux on the wall from random flights of atoms
gas_density = pressure_mTorr * mTorr / (kB * temperature)
free_path = 1 / (gas_density * cross_section_nm2 * 1e-18)
path = path_mm * 1e-3
B = 3 * path / (4 * free_path)


def impacts_per_entering_atom(sticking, thickness, atoms=200000):
    """Thickness in mean free paths; isotropic scattering, diffuse wall."""
    depth = np.zeros(atoms)
    cosine = np.sqrt(rng.random(atoms))
    wall_impacts = 0
    while depth.size:
        depth = depth + cosine * rng.exponential(size=depth.size)
        inside = depth >= 0
        depth = depth[inside]
        at_wall = depth >= thickness
        wall_impacts += np.count_nonzero(at_wall)
        stuck = at_wall & (rng.random(depth.size) < sticking)
        depth, at_wall = depth[~stuck], at_wall[~stuck]
        depth = np.where(at_wall, thickness, depth)
        isotropic = 2 * rng.random(depth.size) - 1
        reflected = -np.sqrt(rng.random(depth.size))
        cosine = np.where(at_wall, reflected, isotropic)
    return wall_impacts / atoms


flight_results = []
for sticking in (1.0, 0.3):
    simulated = impacts_per_entering_atom(sticking, path / free_path)
    predicted = 1 / (1 + sticking * B)
    flight_results.append((sticking, simulated, predicted))
    # Diffusion theory is itself off by about 2 percent, plus sampling noise
    assert abs(simulated / predicted - 1) < 0.04


def reached(t, y):
    return y[0] - target


reached.terminal = True
reached.direction = 1
diffusion_run = solve_ivp(
    lambda t, y: [(1 - y[0]) / (1 + B * (1 - y[0]))],
    (0, 100), [0.0], events=reached, rtol=1e-9, atol=1e-11)
t_diffusion = tau * (-np.log(1 - target) + B * target)
assert abs(diffusion_run.t_events[0][0] * tau / t_diffusion - 1) < 1e-6
diffusivity = free_path * vbar / 3
layer_time = path**2 / (2 * diffusivity)
assert layer_time < 0.1 * t_diffusion

# Limited production: gas density and coverage followed together
gap = gap_mm * 1e-3
inventory = n_atoms * gap / sites
wall_loss = 2 * g / (1 + g)
production = 2 * wall_loss


def supply_balance(t, y):
    theta, density, dose = y
    fresh_loss = (1 - theta) + g * theta
    return [density * (1 - theta - g * theta),
            (production - density * (fresh_loss + wall_loss)) / inventory,
            density]


supply_run = solve_ivp(supply_balance, (0, 1000), [0.0, 1.0, 0.0],
                       events=reached, method="LSODA", rtol=1e-9, atol=1e-11)
t_supply = supply_run.t_events[0][0] * tau
end_density, end_dose = supply_run.y_events[0][0][1:]
lowest_density = supply_run.y[1].min()
supply_formula = tau * (dose_g + target * (1 - g) / (4 * g)
                        + inventory * (end_density - 1) * (1 + g) / (4 * g))
assert abs(end_dose / dose_g - 1) < 1e-5
assert abs(t_supply / supply_formula - 1) < 1e-5
assert t_supply > max(t_diffusion, t_recombination, t95)

# Ion removal, heating and desorption
ion_flux = ion_mA_cm2 * 10 / e_charge
ion_removal = ion_yield * ion_flux / flux
ion_run = solve_ivp(lambda t, y: [1 - y[0] - ion_removal * y[0]],
                    (0, 40), [0.0], rtol=1e-9, atol=1e-11)
ion_ceiling = 1 / (1 + ion_removal)
assert abs(ion_run.y[0, -1] - ion_ceiling) < 1e-6
assert ion_ceiling < target
removal_limit = (1 - target) / target
t_hot = fill_time(target, hot_temperature)
binding_min = kB * temperature * np.log(
    attempt_rate * tau / removal_limit) / e_charge
lattice = const.physical_constants["lattice parameter of silicon"][0]
silicon_plane = 2 / lattice**2

print(f"atom density: {n_atoms:.1e} m^-3")
print(f"site density: {sites:.1e} m^-2")
print(f"gas temperature: {temperature:.0f} K")
print(f"chlorine atom mass: {mass_u:.2f} u = {mass:.4e} kg")
print(f"atom partial pressure: {n_atoms*kB*temperature/mTorr:.3f} mTorr")
print(f"Si(100) plane atom density: {silicon_plane:.3e} m^-2")
print(f"sites per Si(100) plane atom: {sites/silicon_plane:.2f}")
print(f"mean speed: {vbar:.1f} m/s")
print(f"impact flux, formula: {flux:.4e} m^-2 s^-1")
print(f"impact flux, quadrature: {flux_quadrature:.4e} m^-2 s^-1")
print(f"tau: {tau*1e3:.3f} ms")
print(f"dose for 95 percent: {t95/tau:.4f} impacts per site")
print(f"time to 50 percent: {fill_time(0.5)*1e3:.2f} ms")
print(f"time to 95 percent: {t95*1e3:.2f} ms")
print(f"time to 99 percent: {fill_time(0.99)*1e3:.2f} ms")
print(f"simulated coverage at that dose: {simulated_fill:.4f}")
print(f"largest removal ratio allowing 95 percent: {removal_limit:.4f}")
print(f"recombination probability g: {g:.3f}")
print(f"coverage ceiling with g: {1/(1+g):.4f}")
print(f"dose for 95 percent with g: {dose_g:.4f} impacts per site")
print(f"simulated coverage with g: {simulated_fill_g:.4f}")
print(f"time with recombination: {t_recombination*1e3:.2f} ms")
print(f"background pressure: {pressure_mTorr:.1f} mTorr")
print(f"background density: {gas_density:.3e} m^-3")
print(f"scattering cross-section: {cross_section_nm2:.2f} nm^2")
print(f"mean free path: {free_path*1e3:.2f} mm")
print(f"diffusion path: {path_mm:.0f} mm")
print(f"transport number B: {B:.3f}")
for sticking, simulated, predicted in flight_results:
    print(f"impacts per entering atom, sticking {sticking:.1f}: "
          f"flights {simulated:.4f}, formula {predicted:.4f}")
print(f"diffusion coefficient: {diffusivity:.3f} m^2/s")
print(f"layer adjustment time: {layer_time*1e3:.2f} ms")
print(f"time with diffusion: {t_diffusion*1e3:.1f} ms")
print(f"gap height: {gap_mm:.0f} mm")
print(f"gas atoms in gap per site: {inventory:.3f}")
print(f"production per area: {production*flux:.3e} m^-2 s^-1")
print(f"production / unperturbed impact flux: {production:.4f}")
print(f"lowest density / initial density: {lowest_density:.4f}")
print(f"density at 95 percent / initial density: {end_density:.4f}")
print(f"time with limited production: {t_supply*1e3:.1f} ms")
print(f"same time from atom count: {supply_formula*1e3:.1f} ms")
print(f"limited-production time / simple time: {t_supply/t95:.2f}")
print(f"ion current density: {ion_mA_cm2:.1f} mA/cm2")
print(f"ion flux: {ion_flux:.3e} m^-2 s^-1")
print(f"chlorine removed per ion at full coverage: {ion_yield:.1f}")
print(f"ion removal ratio: {ion_removal:.4f}")
print(f"coverage ceiling with ions: {ion_ceiling:.4f}")
print(f"time at {hot_temperature:.0f} K, same density: {t_hot*1e3:.2f} ms")
print(f"desorption attempt rate: {attempt_rate:.1e} s^-1")
print(f"smallest binding energy for 95 percent: {binding_min:.3f} eV")
print("every check passed")
```

Running it gives:

```
atom density: 1.0e+19 m^-3
site density: 1.0e+19 m^-2
gas temperature: 300 K
chlorine atom mass: 35.45 u = 5.8866e-26 kg
atom partial pressure: 0.311 mTorr
Si(100) plane atom density: 6.781e+18 m^-2
sites per Si(100) plane atom: 1.47
mean speed: 423.3 m/s
impact flux, formula: 1.0582e+21 m^-2 s^-1
impact flux, quadrature: 1.0582e+21 m^-2 s^-1
tau: 9.450 ms
dose for 95 percent: 2.9957 impacts per site
time to 50 percent: 6.55 ms
time to 95 percent: 28.31 ms
time to 99 percent: 43.52 ms
simulated coverage at that dose: 0.9496
largest removal ratio allowing 95 percent: 0.0526
recombination probability g: 0.020
coverage ceiling with g: 0.9804
dose for 95 percent with g: 3.4057 impacts per site
simulated coverage with g: 0.9508
time with recombination: 32.18 ms
background pressure: 5.0 mTorr
background density: 1.609e+20 m^-3
scattering cross-section: 0.50 nm^2
mean free path: 12.43 mm
diffusion path: 50 mm
transport number B: 3.018
impacts per entering atom, sticking 1.0: flights 0.2438, formula 0.2489
impacts per entering atom, sticking 0.3: flights 0.5225, formula 0.5249
diffusion coefficient: 1.753 m^2/s
layer adjustment time: 0.71 ms
time with diffusion: 55.4 ms
gap height: 100 mm
gas atoms in gap per site: 0.100
production per area: 8.300e+19 m^-2 s^-1
production / unperturbed impact flux: 0.0784
lowest density / initial density: 0.0873
density at 95 percent / initial density: 0.6244
time with limited production: 137.6 ms
same time from atom count: 137.6 ms
limited-production time / simple time: 4.86
ion current density: 1.0 mA/cm2
ion flux: 6.242e+19 m^-2 s^-1
chlorine removed per ion at full coverage: 1.0
ion removal ratio: 0.0590
coverage ceiling with ions: 0.9443
time at 600 K, same density: 20.02 ms
desorption attempt rate: 1.0e+13 s^-1
smallest binding energy for 95 percent: 0.729 eV
every check passed
```
